# Peak Bragg reflectivity of a thin perfect crystal and its kinematical limit: verification in Python

```python
"""Peak reflectivity of a finite perfect crystal layer, symmetric Bragg case.

Result under test (no absorption, sigma polarisation):
    R_peak = tanh(A)^2,   A = 2 d r_e |F| t / V
    kinematical peak A^2, relative error 2 A^2/3 + A^4/15 + ...
    kinematical area under the peak: relative error A^2/3 + ...
d: plane spacing, t: thickness, V: cell volume, F: structure factor,
r_e: classical electron radius, x = delta*t: reduced deviation from the peak.
The independent road is the full second-order wave equation, integrated
through each lattice period between vacuum boundaries. Lengths are in nm.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

r_e = physical_constants["classical electron radius"][0] * 1e9

# Rough typical inputs for yttrium (0002) and a copper-anode wavelength
wavelength = 0.154
a_lat, c_lat = 0.365, 0.573
f_forward, f_bragg, f_imag = 39.0, 31.0, 2.0
atoms = 2
tilt_fwhm_deg = 0.1
support_spacing = 0.23

d = c_lat / 2
V = np.sqrt(3) / 2 * a_lat**2 * c_lat
k = 2 * np.pi / wavelength
G = 2 * np.pi / d
sinB = wavelength / (2 * d)
thetaB = np.arcsin(sinB)
prefactor = -r_e * wavelength**2 * atoms / (np.pi * V)
chi0, chih = prefactor * f_forward, prefactor * f_bragg
chi0_abs = prefactor * (f_forward - 1j * f_imag)
chih_abs = prefactor * (f_bragg - 1j * f_imag)
kappa = 2 * d * r_e * atoms * f_bragg / V


def period_matrix(sin2, spacing, c0, ch, pol, steps=200):
    """Runge-Kutta transfer matrix of one lattice period for each angle."""
    h = spacing / steps
    M = np.tile(np.eye(2, dtype=complex), (len(sin2), 1, 1))
    cos2 = 1 - sin2

    def slope(z, Y):
        eps = 1 + c0 + 2 * ch * np.cos(2 * np.pi * z / spacing)
        if pol == "sigma":
            up, down = 1.0, -k**2 * (eps - cos2)
        else:
            up, down = eps, -k**2 * (1 - cos2 / eps)
        out = np.empty_like(Y)
        out[:, 0] = up * Y[:, 1]
        out[:, 1] = down[:, None] * Y[:, 0]
        return out

    for j in range(steps):
        z = j * h
        s1 = slope(z, M)
        s2 = slope(z + h / 2, M + h / 2 * s1)
        s3 = slope(z + h / 2, M + h / 2 * s2)
        s4 = slope(z + h, M + h * s3)
        M = M + h / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
    return M


def full_wave(planes, x, c0, ch, pol="sigma", support_planes=0):
    """Reflectivity from the unapproximated wave equation."""
    delta = x / (planes * d)
    sin2 = (G**2 / 4 + G * delta) / k**2 - np.real(c0)
    P = np.linalg.matrix_power(period_matrix(sin2, d, c0, ch, pol), planes)
    if support_planes:
        S = period_matrix(sin2, support_spacing, c0, ch, pol)
        P = np.linalg.matrix_power(S, support_planes) @ P
    q = k * np.sqrt(sin2)
    p11, p12, p21, p22 = P[:, 0, 0], P[:, 0, 1], P[:, 1, 0], P[:, 1, 1]
    top = p21 + 1j * q * (p22 - p11) + q**2 * p12
    bottom = 1j * q * (p11 + p22) + q**2 * p12 - p21
    return np.abs(top / bottom)**2


def two_beam(A, x):
    y = np.sqrt(x**2 - A**2 + 0j)
    ratio = A**2 * np.abs(np.sinc(y / np.pi))**2
    return ratio / (1 + ratio)


def kinematical(A, x):
    return A**2 * np.sinc(x / np.pi)**2


def find_peak(x, R):
    i = int(np.argmax(R))
    assert 0 < i < len(x) - 1
    left, mid, right = R[i - 1], R[i], R[i + 1]
    shift = 0.5 * (left - right) / (left - 2 * mid + right)
    return x[i] + shift * (x[1] - x[0]), mid - 0.25 * (left - right) * shift


print("Rough inputs: yttrium (0002) layer")
print(f"wavelength = {wavelength:.3f} nm")
print(f"lattice a, c = {a_lat:.3f}, {c_lat:.3f} nm")
print(f"plane spacing d = {d:.4f} nm")
print(f"cell volume V = {V:.5f} nm^3")
print(f"atomic factor: forward {f_forward:.0f}, Bragg {f_bragg:.0f},"
      f" imaginary {f_imag:.0f} electrons")
print(f"structure factor |F| = {atoms * f_bragg:.0f} electrons")
print(f"classical electron radius = {r_e:.4e} nm")
print(f"Bragg angle = {np.degrees(thetaB):.3f} deg")
print(f"chi0 = {chi0:.3e}, chi_h = {chih:.3e} (no unit)")
print(f"A per thickness = {kappa:.4e} 1/nm")
print(f"thickness where A = 1: {1 / kappa:.1f} nm")
print(f"refraction shift of peak = {-chi0 / np.sin(2 * thetaB):.3e} rad")

# Peak height, peak angle and whole curve against the full wave equation
x = np.linspace(-6, 6, 241)
clear_peak = {}
print("planes, t/nm, A, tanh^2 A, full-wave peak, A^2")
for planes in (350, 1050, 3500):
    A = kappa * planes * d
    R = full_wave(planes, x, chi0, chih)
    x_peak, R_peak = find_peak(x, R)
    clear_peak[planes] = R_peak
    # neglected non-resonant waves are of relative order 1e-3 or less
    assert abs(R_peak / np.tanh(A)**2 - 1) < 1e-3
    assert abs(x_peak) < 0.02
    assert np.max(np.abs(R - two_beam(A, x))) < 5e-3 * R_peak
    print(f"{planes}, {planes * d:.1f}, {A:.4f}, {np.tanh(A)**2:.5f},"
          f" {R_peak:.5f}, {A**2:.5f}")

# Leading relative error of the kinematical peak
s = sp.symbols("s", positive=True)
series = sp.series((s * sp.cosh(s) / sp.sinh(s))**2 - 1, s, 0, 6).removeO()
assert sp.simplify(series - 2 * s**2 / 3 - s**4 / 15) == 0
print("relative error of A^2: planes, full wave, tanh law, 2A^2/3 (%)")
for planes in (350, 1050):
    A = kappa * planes * d
    err_wave = A**2 / clear_peak[planes] - 1
    assert abs(err_wave - 2 * A**2 / 3 - A**4 / 15) < 2e-3
    print(f"{planes}, {100 * err_wave:.2f},"
          f" {100 * ((A / np.tanh(A))**2 - 1):.2f}, {200 * A**2 / 3:.2f}")
print(f"thickness for 1% error (leading law) = "
      f"{np.sqrt(0.015) / kappa:.1f} nm")

# Leading relative error of the kinematical area, by quadrature
x_wide = np.linspace(-200, 200, 80001)
step = x_wide[1] - x_wide[0]
A_small = 0.05
loss = np.sum(kinematical(A_small, x_wide) - two_beam(A_small, x_wide)) * step
area_coefficient = loss / (np.pi * A_small**2) / A_small**2
assert abs(area_coefficient - 1 / 3) < 3e-3
print(f"area error / A^2 at A = {A_small}: {area_coefficient:.4f} (no unit)")

# Effects left out of the model, for the example's own numbers
planes = 1050
t = planes * d
A = kappa * t
print(f"Neglected effects, layer of {t:.1f} nm")
print(f"kinematical thickness reading = {t * np.tanh(A) / A:.1f} nm")

mu = k * chi0_abs.imag
thin_y = mu * 350 * d / sinB
thin_abs = find_peak(x, full_wave(350, x, chi0_abs, chih_abs))[1]
thin_ratio = thin_abs / clear_peak[350]
thin_law = ((1 - np.exp(-thin_y)) / thin_y)**2 * (1 + (f_imag / f_bragg)**2)
assert abs(thin_ratio - thin_law) < 2e-3
main_abs = find_peak(x, full_wave(planes, x, chi0_abs, chih_abs))[1]
print(f"absorption coefficient mu = {mu:.3e} 1/nm")
print(f"mu t/sin(theta_B), 350 planes = {100 * thin_y:.2f} %")
print(f"peak change by absorption, 350 planes = {100*(thin_ratio-1):.2f} %")
print(f"peak change by absorption, 1050 planes = "
      f"{100 * (main_abs / clear_peak[planes] - 1):.2f} %")
print(f"absorption = extinction error (leading laws) at "
      f"{1.5 * mu / (sinB * kappa**2):.1f} nm")

C = abs(np.cos(2 * thetaB))
pi_peak = find_peak(x, full_wave(planes, x, chi0, chih, "pi"))[1]
assert abs(pi_peak / np.tanh(C * A)**2 - 1) < 2e-3
unpolarised = (pi_peak + clear_peak[planes]) / 2
print(f"|cos(2 theta_B)| = {C:.4f} (no unit)")
print(f"pi-polarised peak = {pi_peak:.5f} (no unit)")
print(f"peak change, unpolarised light = "
      f"{100 * (unpolarised / clear_peak[planes] - 1):.2f} %")

on_support = find_peak(x, full_wave(planes, x, chi0, chih, "sigma", 500))[1]
support_change = on_support / clear_peak[planes] - 1
assert abs(support_change) < 0.01
print(f"support: 500 planes, spacing {support_spacing:.2f} nm, same chi")
print(f"peak change by support = {100 * support_change:.3f} %")

# Side-by-side mosaic columns, each much wider than 2 t cot(theta_B), so that
# each reflects as an isolated layer: intensities averaged over a Gaussian tilt
radians_per_x = 1 / (k * np.cos(thetaB) * t)
sigma_x = np.radians(tilt_fwhm_deg) / np.sqrt(8 * np.log(2)) / radians_per_x
weight = np.exp(-x_wide**2 / (2 * sigma_x**2))
weight /= np.sum(weight)
smeared = np.sum(weight * two_beam(A, x_wide))
smeared_kin = np.sum(weight * kinematical(A, x_wide))
smeared_error = smeared_kin / smeared - 1
above_half = x_wide[two_beam(A, x_wide) >= np.tanh(A)**2 / 2]
width = np.degrees((above_half[-1] - above_half[0]) * radians_per_x)
assert abs(smeared_error - A**2 / 3) < 0.01
print(f"intrinsic peak width (FWHM) = {width:.4f} deg")
print(f"rough mosaic tilt spread (FWHM) = {tilt_fwhm_deg:.2f} deg")
print(f"mosaic-averaged maximum = {smeared:.5f} (no unit)")
print(f"its ratio to tanh^2 A = {smeared / np.tanh(A)**2:.3f} (no unit)")
print(f"kinematical error of that maximum = {100 * smeared_error:.2f} %")
print(f"area law A^2/3 = {100 * A**2 / 3:.2f} %")

print("checks complete")
```

Printed output:

```
Rough inputs: yttrium (0002) layer
wavelength = 0.154 nm
lattice a, c = 0.365, 0.573 nm
plane spacing d = 0.2865 nm
cell volume V = 0.06611 nm^3
atomic factor: forward 39, Bragg 31, imaginary 2 electrons
structure factor |F| = 62 electrons
classical electron radius = 2.8179e-06 nm
Bragg angle = 15.591 deg
chi0 = -2.510e-05, chi_h = -1.995e-05 (no unit)
A per thickness = 1.5143e-03 1/nm
thickness where A = 1: 660.4 nm
refraction shift of peak = 4.848e-05 rad
planes, t/nm, A, tanh^2 A, full-wave peak, A^2
350, 100.3, 0.1518, 0.02271, 0.02271, 0.02306
1050, 300.8, 0.4555, 0.18185, 0.18185, 0.20751
3500, 1002.7, 1.5184, 0.82524, 0.82524, 2.30568
relative error of A^2: planes, full wave, tanh law, 2A^2/3 (%)
350, 1.54, 1.54, 1.54
1050, 14.11, 14.11, 13.83
thickness for 1% error (leading law) = 80.9 nm
area error / A^2 at A = 0.05: 0.3330 (no unit)
Neglected effects, layer of 300.8 nm
kinematical thickness reading = 281.6 nm
absorption coefficient mu = 5.251e-05 1/nm
mu t/sin(theta_B), 350 planes = 1.96 %
peak change by absorption, 350 planes = -1.51 %
peak change by absorption, 1050 planes = -4.88 %
absorption = extinction error (leading laws) at 127.8 nm
|cos(2 theta_B)| = 0.8555 (no unit)
pi-polarised peak = 0.13773 (no unit)
peak change, unpolarised light = -12.13 %
support: 500 planes, spacing 0.23 nm, same chi
peak change by support = -0.038 %
intrinsic peak width (FWHM) = 0.0145 deg
rough mosaic tilt spread (FWHM) = 0.10 deg
mosaic-averaged maximum = 0.02643 (no unit)
its ratio to tanh^2 A = 0.145 (no unit)
kinematical error of that maximum = 7.17 %
area law A^2/3 = 6.92 %
checks complete
```
